# Frequency Dependence of the Mean Kerr Birefringence of Dilute Polar Molecules: verification in Python

```python
"""
Cycle-averaged Kerr birefringence of dilute axial molecules in E0*cos(omega*t).
Result under test, with x = cos(angle between molecular axis and field):
  mean<P2> = (xi^2/30)/(1 + (omega*tau)^2) + kappa/30
  xi    = mu*E0/kT         (mu: permanent dipole along the axis)
  kappa = da*E0^2/kT       (da: rigid polarizability anisotropy)
  tau   = 1/(2D)           (D: rotational diffusion constant)
  birefringence dn = 2*pi*N*da*<P2>/n  (da as a polarizability volume)
The reference side solves the full Smoluchowski equation on a grid in x,
with Fourier harmonics in time, and uses no Legendre expansion.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy import constants as const


def grid_response(xi, kappa, omega_tau, n=200, m=3):
    """Harmonics of <x> and <P2>, index m + k for exp(i*k*omega*t); tau = 1."""
    diffusion = 0.5
    h = 2.0 / n
    centre = -1 + h * (np.arange(n) + 0.5)
    face = -1 + h * np.arange(1, n)
    grad = sp.diags([-1 / h, 1 / h], [0, 1], shape=(n - 1, n))
    mean = sp.diags([0.5, 0.5], [0, 1], shape=(n - 1, n))
    weight = sp.diags(1 - face**2)
    free = -grad.T @ weight @ grad
    drift_dipole = -grad.T @ weight @ mean
    drift_induced = -grad.T @ weight @ sp.diags(face) @ mean
    size = 2 * m + 1
    k = np.arange(-m, m + 1)
    cos1 = sp.diags([0.5, 0.5], [-1, 1], shape=(size, size))
    cos2 = sp.diags([0.25, 0.5, 0.25], [-2, 0, 2], shape=(size, size))
    system = diffusion * (sp.kron(sp.identity(size), free)
                          - xi * sp.kron(cos1, drift_dipole)
                          - kappa * sp.kron(cos2, drift_induced))
    system = system - sp.kron(sp.diags(1j * k * omega_tau), sp.identity(n))
    system = system.tolil()
    row = m * n                      # redundant row: replaced by normalization
    system[row, :] = 0
    system[row, m * n:(m + 1) * n] = h
    rhs = np.zeros(size * n, dtype=complex)
    rhs[row] = 1
    w = spsolve(system.tocsc(), rhs).reshape(size, n)
    p2_cell = 1.5 * (centre**2 + h**2 / 12) - 0.5   # average of P2 over a cell
    return h * w @ centre, h * w @ p2_cell


def grid_mean(xi, kappa, omega_tau, n=200):
    return grid_response(xi, kappa, omega_tau, n)[1][3].real


def dipole_mean(xi, omega_tau):
    return xi**2 / 30 / (1 + omega_tau**2)


def induced_mean(kappa):
    return kappa / 30


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Orientation quadrature: Gauss-Legendre in x, uniform in azimuth
nodes, gl_weights = np.polynomial.legendre.leggauss(40)
azimuth = 2 * np.pi * np.arange(16) / 16
X, PHI = np.meshgrid(nodes, azimuth, indexing="ij")
QW = np.repeat(gl_weights[:, None], 16, axis=1)
P2 = 1.5 * X**2 - 0.5


def boltzmann(quantity, exponent):
    weight = QW * np.exp(exponent)
    return np.sum(weight * quantity) / np.sum(weight)


# Tests of the general law (tolerance: grid error h^2 and next order in field)
xi_t, kappa_t = 0.05, 0.001
for wt in (0.1, 0.5, 1.0, 3.0, 10.0):
    p1, p2 = grid_response(xi_t, 0.0, wt)
    assert close(2 * p1[4], xi_t / 3 / (1 + 1j * wt), 1e-3)
    assert close(p2[3].real, dipole_mean(xi_t, wt), 2e-3)
    assert close(grid_mean(0.0, kappa_t, wt), induced_mean(kappa_t), 2e-3)
    p2 = grid_response(xi_t, kappa_t, wt)[1]
    assert close(p2[3].real, dipole_mean(xi_t, wt) + induced_mean(kappa_t), 2e-3)
    second = (xi_t**2 / (1 + 1j * wt) + kappa_t) / 30 / (1 + 2j * wt / 3)
    assert close(2 * p2[5], second, 3e-3)
static = boltzmann(P2, xi_t * X + kappa_t * X**2 / 2)
assert close(static, (xi_t**2 + kappa_t) / 15, 2e-3)
# cycle average of the static law is the slow-field limit
phase = 2 * np.pi * (np.arange(32) + 0.5) / 32
slow = np.mean([boltzmann(P2, xi_t * c * X + kappa_t * c * c * X**2 / 2)
                for c in np.cos(phase)])
assert close(grid_mean(xi_t, kappa_t, 0.001), slow, 2e-3)

# Worked example: round, illustrative values for a dilute polar rod
temperature = 300.0            # K
dipole = 1.0                   # e angstrom
aniso = 20.0                   # angstrom^3, static and optical
tau = 0.3e-9                   # s
field_MV = 0.1                 # MV/cm, acting amplitude
density_nm = 0.05              # molecules per nm^3
index = 1.5
path_mm, light_nm = 2.0, 633.0
kT = const.k * temperature / const.e                       # eV
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
field = field_MV * 1e8 * 1e-10                             # V/angstrom
density = density_nm * 1e-3                                # angstrom^-3
xi = dipole * field / kT
kappa = aniso / coulomb * field**2 / kT
ratio = xi**2 / kappa
optic = 2 * np.pi * density * aniso / index                # dn per unit <P2>

# Optical relation from the averaged polarizability tensor
expo = xi * X + kappa * X**2 / 2
par = boltzmann(X**2, expo) - 1 / 3
perp = boltzmann((1 - X**2) * np.cos(PHI)**2, expo) - 1 / 3
chi = 4 * np.pi * density * aniso
dn_tensor = np.sqrt(index**2 + chi * par) - np.sqrt(index**2 + chi * perp)
assert close(dn_tensor, optic * boltzmann(P2, expo), 1e-3)

cross = np.sqrt(ratio - 1)
assert close(grid_mean(xi, 0, cross), grid_mean(0, kappa, cross), 3e-3)
f_cross = cross / (2 * np.pi * tau)

print("Inputs (round, illustrative values for a dilute polar rod)")
print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"dipole {dipole:.1f} e angstrom, anisotropy {aniso:.0f} angstrom^3")
print(f"dipole time tau {tau*1e9:.2f} ns, Kerr decay tau/3 {tau/3e-9:.2f} ns")
print(f"acting field amplitude {field_MV:.2f} MV/cm")
print(f"density {density_nm:.3f} nm^-3, refractive index {index:.2f}")
print(f"light path {path_mm:.1f} mm, wavelength {light_nm:.0f} nm")
print("Intermediate values (dimensionless)")
print(f"xi = mu E0/kT = {xi:.5f}, xi^2 = {xi**2:.4e}")
print(f"kappa = da E0^2/kT = {kappa:.4e}")
print(f"slow-field ratio dipole/induced = {ratio:.2f}")
print(f"dn per unit <P2> = {optic:.4e}")
print("Mean birefringence in units of 1e-9")
print("omega*tau  f(GHz)   dipole  induced    total     grid")
for wt in (0.01, 0.3, 1.0, 3.0, cross, 10.0, 30.0):
    a = optic * dipole_mean(xi, wt) * 1e9
    b = optic * induced_mean(kappa) * 1e9
    g = optic * grid_mean(xi, kappa, wt) * 1e9
    assert close(g, a + b, 2e-3)
    print(f"{wt:8.3f} {wt/(2*np.pi*tau)/1e9:8.4f} {a:8.3f} {b:8.3f}"
          f" {a+b:8.3f} {g:8.3f}")
print(f"crossover: omega*tau = {cross:.3f}, f = {f_cross/1e9:.3f} GHz")
print(f"crossover quantum h f = {const.h*f_cross/const.e:.3e} eV")
dn_slow = optic * (dipole_mean(xi, 0) + induced_mean(kappa))
retard = 2 * np.pi * dn_slow * path_mm * 1e6 / light_nm
print(f"slow-field mean retardation = {retard*1e3:.3f} mrad")
g3 = grid_mean(xi, 0, 3.0) / grid_mean(xi, 0, 0.001)
print(f"grid dipole part at omega*tau=3 over slow value = {g3:.4f}")
print(f"  law with tau: {1/(1+9):.4f}; with tau/3 instead: {1/(1+1):.4f}")
for wt in (1.0, 10.0):
    p2 = grid_response(0, kappa, wt)[1]
    swing = 2 * abs(p2[5]) / p2[3].real
    assert close(swing, 1 / np.sqrt(1 + 4 * wt**2 / 9), 3e-3)
    print(f"induced part, 2*omega amplitude/mean at omega*tau={wt:.0f}:"
          f" {swing:.4f}")
coarse, fine = grid_mean(xi, kappa, 1.0, 100), grid_mean(xi, kappa, 1.0, 200)
shift = abs(coarse / fine - 1)
assert shift < 1e-3
print(f"grid shift of mean, 100 to 200 cells: {shift:.1e} (relative)")

print("Neglected effects (assumed rough inputs in brackets)")
weak = grid_mean(xi / 10, kappa / 100, 1.0) * 100
for scale in (1, 10):
    sat = grid_mean(xi * scale, kappa * scale**2, 1.0) / scale**2 / weak - 1
    print(f"saturation at {field_MV*scale:.1f} MV/cm, omega*tau=1:"
          f" {100*sat:.3f} %")
lorentz = (index**2 + 2) / 3
applied = field_MV / lorentz
print(f"Lorentz factor {lorentz:.3f}: applied field {applied:.4f} MV/cm")
print(f"optical local field multiplies dn by {lorentz**2:.3f}")
breakdown = 1.0                # MV/cm, short pulses
print(f"applied/breakdown field [{breakdown:.0f} MV/cm]:"
      f" {applied/breakdown:.3f}")
solv_density, solv_aniso = 5.5, 1.5
background = solv_density * solv_aniso**2 / (density_nm * aniso**2)
print(f"solvent/solute induced part [{solv_density} nm^-3,"
      f" {solv_aniso} angstrom^3]: {background:.2f}")
# Axial hyperpolarizabilities: alpha(E) = alpha + b*E*x + g*(E*x)^2/2
hyper1, hyper2 = 1500.0, 1.0e5
field_au = field * 1e10 / const.physical_constants[
    "atomic unit of electric field"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
aniso_au = aniso / bohr**3
first = (hyper1 * field_au * boltzmann(X * P2, xi * X)
         / (aniso_au * boltzmann(P2, xi * X)))
second = (hyper2 * field_au**2 / 2 * boltzmann(X**2 * P2, 0 * X)
          / (aniso_au * boltzmann(P2, kappa * X**2 / 2)))
print(f"first hyperpol. [{hyper1:.0f} au]/dipole part, static:"
      f" {100*first:.2f} %")
print(f"second hyperpol. [{hyper2:.0e} au]/induced part, static:"
      f" {100*second:.2f} %")
tilt = 10.0
c, s = np.cos(np.radians(tilt)), np.sin(np.radians(tilt))
tilted = boltzmann(P2, xi * (c * X + s * np.sqrt(1 - X**2) * np.cos(PHI)))
tilt_change = tilted / boltzmann(P2, xi * X) - 1
print(f"dipole tilt [{tilt:.0f} deg] changes static dipole part:"
      f" {100*tilt_change:.2f} %")
coupling = coulomb * dipole**2 * density / index**2 / kT
print(f"solute dipole coupling/kT at mean spacing: {coupling:.4f}")
mass_u, length = 250.0, 18.0
inertia = mass_u * const.atomic_mass * (length * 1e-10)**2 / 12
tau_inertia = inertia / (2 * tau * const.k * temperature)
print(f"inertial time [{mass_u:.0f} u, {length:.0f} angstrom rod]:"
      f" {tau_inertia*1e12:.4f} ps")
print(f"omega*inertial time at crossover: {cross/tau*tau_inertia:.1e}")
# Absorbed power per molecule in units of kT/tau, formula against grid
power = xi**2 / 6 * cross**2 / (1 + cross**2)
p1 = grid_response(xi, 0.0, cross)[0]
assert close(xi * (1j * cross * p1[4]).real, power, 2e-3)
heat_capacity, burst = 1.5, 1e-6      # J/(cm^3 K), s
power_cm3 = density_nm * 1e21 * const.k * temperature * power / tau
heating = power_cm3 * burst / heat_capacity
print(f"heating at crossover [{burst*1e6:.0f} us burst,"
      f" {heat_capacity} J/(cm^3 K)]: {heating:.3f} K")
wave_mm = const.c / (index * f_cross) * 1e3
print(f"light path/field wavelength at crossover: {path_mm/wave_mm:.4f}")
print("success")
```

Printed output:

```
Inputs (round, illustrative values for a dilute polar rod)
temperature 300 K, kT = 0.02585 eV
dipole 1.0 e angstrom, anisotropy 20 angstrom^3
dipole time tau 0.30 ns, Kerr decay tau/3 0.10 ns
acting field amplitude 0.10 MV/cm
density 0.050 nm^-3, refractive index 1.50
light path 2.0 mm, wavelength 633 nm
Intermediate values (dimensionless)
xi = mu E0/kT = 0.03868, xi^2 = 1.4963e-03
kappa = da E0^2/kT = 5.3726e-05
slow-field ratio dipole/induced = 27.85
dn per unit <P2> = 4.1888e-03
Mean birefringence in units of 1e-9
omega*tau  f(GHz)   dipole  induced    total     grid
   0.010   0.0053  208.899    7.502  216.400  216.352
   0.300   0.1592  191.669    7.502  199.171  199.129
   1.000   0.5305  104.460    7.502  111.961  111.944
   3.000   1.5915   20.892    7.502   28.394   28.390
   5.182   2.7490    7.502    7.502   15.003   15.001
  10.000   5.3052    2.069    7.502    9.570    9.569
  30.000  15.9155    0.232    7.502    7.733    7.732
crossover: omega*tau = 5.182, f = 2.749 GHz
crossover quantum h f = 1.137e-05 eV
slow-field mean retardation = 4.296 mrad
grid dipole part at omega*tau=3 over slow value = 0.1000
  law with tau: 0.1000; with tau/3 instead: 0.5000
induced part, 2*omega amplitude/mean at omega*tau=1: 0.8321
induced part, 2*omega amplitude/mean at omega*tau=10: 0.1483
grid shift of mean, 100 to 200 cells: 3.8e-04 (relative)
Neglected effects (assumed rough inputs in brackets)
saturation at 0.1 MV/cm, omega*tau=1: -0.003 %
saturation at 1.0 MV/cm, omega*tau=1: -0.339 %
Lorentz factor 1.417: applied field 0.0706 MV/cm
optical local field multiplies dn by 2.007
applied/breakdown field [1 MV/cm]: 0.071
solvent/solute induced part [5.5 nm^-3, 1.5 angstrom^3]: 0.62
first hyperpol. [1500 au]/dipole part, static: 1.12 %
second hyperpol. [1e+05 au]/induced part, static: 0.52 %
dipole tilt [10 deg] changes static dipole part: -4.52 %
solute dipole coupling/kT at mean spacing: 0.0124
inertial time [250 u, 18 angstrom rod]: 0.0451 ps
omega*inertial time at crossover: 7.8e-04
heating at crossover [1 us burst, 1.5 J/(cm^3 K)]: 0.111 K
light path/field wavelength at crossover: 0.0275
success
```
